# Langer theory of metastable decay

**Result.** A metastable phase of volume $V$ decays at the rate (events per unit time)

$$\Gamma=\frac{\kappa}{2\pi}\,\Omega_0\,e^{-W^*/kT}=\frac{\kappa}{\pi kT}\,|\mathrm{Im}\,F| .$$

- $W^*$ is the work of forming the critical nucleus, the saddle point of the work functional.
- $\kappa$ is the growth rate of the unstable deviation from that saddle.
- $\Omega_0$ is the statistical factor: a translational factor proportional to $V$ times the square root of a ratio of fluctuation determinants.
- $F$ is the free energy, continued analytically from the stable to the metastable phase.

For a critical radius $R^*$ much larger than the interface width, $\kappa=2LK/R^{*2}$ if the order parameter is non-conserved, and $\kappa\simeq 2Dd_0/R^{*3}$ for $d_0\ll R^*$ if it is conserved and moves by diffusion. The symbols $L,K,D,d_0$ are defined where they enter.

**Premises.** The dynamics is overdamped with constant mobilities, the noise is thermal, and $W^*\gg kT$, so that the well and the saddle are treated as quadratic. Fields are represented by a finite number of orthonormal modes. The chemical potential is fixed at the outer boundary, and $V$ is large compared with the nucleus.

## Problem 1. Flux over a saddle in many dimensions

Coordinates $\eta=(\eta_1,\dots,\eta_n)$ have energy $E(\eta)$ and a symmetric positive definite mobility matrix $M$. Their probability density obeys

$$\partial_t\rho=-\nabla\!\cdot J,\qquad J=-M(\rho\nabla E+kT\,\nabla\rho).$$

The well has energy $E_0$ and Hessian $H_0$. The saddle, at $\eta=0$, has energy $E_0+W^*$ and Hessian $H$ with one negative eigenvalue and no zero eigenvalue. States beyond the saddle are removed. Show that

$$\Gamma=\frac{\kappa}{2\pi}\sqrt{\frac{\det H_0}{|\det H|}}\;e^{-W^*/kT},$$

where $\kappa$ is the positive eigenvalue of $-MH$.

### Solution

**One unstable rate.** $MH$ has the eigenvalues of $M^{1/2}HM^{1/2}$. By Sylvester's law of inertia this matrix has as many negative eigenvalues as $H$, namely one. It is $-\kappa$.

**Stationary density.** Write $\rho=\zeta(u)\,e^{-E/kT}/Z_0$ with $u=p^{T}\eta$, where $Z_0$ normalises the well. Then $J=-kT\,M\nabla\zeta\,e^{-E/kT}/Z_0$, and $\nabla\cdot J=0$ requires

$$kT\,(p^{T}Mp)\,\zeta''-(p^{T}MH\eta)\,\zeta'=0 .$$

Choose $HMp=-\kappa p$ and the scale $p^{T}Mp=\kappa$. The equation becomes $kT\,\zeta''+u\zeta'=0$. With $\zeta=1$ on the well side ($u\to-\infty$) and $\zeta=0$ beyond the saddle,

$$\zeta=\tfrac12\,\mathrm{erfc}\!\left(\frac{u}{\sqrt{2kT}}\right),\qquad \zeta'(0)=-\frac{1}{\sqrt{2\pi kT}} .$$

**Flux through the plane $u=0$.** The flux is

$$\Gamma=\int\delta(u)\,p^{T}J\,d^n\eta=\frac{kT\,\kappa}{\sqrt{2\pi kT}\,Z_0}\int\delta(u)\,e^{-E/kT}\,d^n\eta .$$

From $Mp=-\kappa H^{-1}p$ follows $p^{T}H^{-1}p=-1$. Set $e=H^{-1}p$ and $\eta=\alpha e+w$ with $p^{T}w=0$. Then $u=-\alpha$ and $\eta^{T}H\eta=-\alpha^2+w^{T}Hw$. The single negative direction of $H$ is used up by $e$, so $w^{T}Hw>0$ for $w\neq0$.

On the plane $u=0$, $H$ may be replaced by $G=H+2pp^{T}$, for which $\eta^{T}G\eta=\alpha^2+w^{T}Hw$. This $G$ is positive definite, and

$$\det G=\det H\,(1+2p^{T}H^{-1}p)=|\det H| .$$

Under the Gaussian weight of $G$ the variable $u$ has variance $kT$, so

$$\int\delta(u)\,e^{-\eta^{T}G\eta/2kT}d^n\eta=\frac{1}{\sqrt{2\pi kT}}\,\frac{(2\pi kT)^{n/2}}{\sqrt{|\det H|}} .$$

Inserting $Z_0=(2\pi kT)^{n/2}(\det H_0)^{-1/2}e^{-E_0/kT}$ gives the stated rate. $\blacksquare$

## Problem 2. The imaginary part of the free energy

Let $F=-kT\ln Z$, where the integral for $Z$ is continued from a stable to a metastable well. Show that to leading order

$$|\mathrm{Im}\,F|=\frac{kT}{2}\,\Omega_0\,e^{-W^*/kT},\qquad \Gamma=\frac{\kappa}{\pi kT}\,|\mathrm{Im}\,F| ,$$

with $\Omega_0=\sqrt{\det H_0/|\det H|}$.

### Solution

The continued contour runs from the well along the real axis to the saddle and there turns into the imaginary direction. Let $-|\lambda|$ be the negative eigenvalue of $H$. With $\eta_-=iy$, the turned half contributes

$$i\int_0^\infty e^{-|\lambda|y^2/2kT}\,dy=\frac{i}{2}\sqrt{\frac{2\pi kT}{|\lambda|}} .$$

The other directions give ordinary Gaussian factors. Hence $\mathrm{Im}\,Z/Z_0=\tfrac12\Omega_0e^{-W^*/kT}$. Turning the contour the other way reverses the sign. For a small ratio, $|\mathrm{Im}\,F|=kT\,|\mathrm{Im}\,Z|/Z_0$, and Problem 1 gives the second formula.

**Check in one dimension.** Take $E=x^2/2-x^3/3$ in dimensionless units, so that $W^*=1/6$ and $\Omega_0=1$. On the contour from $-\infty$ to $\infty e^{i\pi/3}$,

$$Z=\pi(kT)^{1/3}e^{-1/(12kT)}\,[\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)],\qquad z=\tfrac14(kT)^{-2/3}.$$

For $kT\to0$ the ratio $\mathrm{Ai}/\mathrm{Bi}$ tends to $\tfrac12e^{-1/(6kT)}$, as required. $\blacksquare$

## Problem 3. Translational zero modes

The work functional is

$$W[\phi]=\int\left[\frac K2|\nabla\phi|^2+\omega(\phi)\right]d^3r,\qquad \omega(\phi_m)=\omega'(\phi_m)=0,\qquad \omega''(\phi_m)=\frac{K}{\xi^2},$$

where $\phi_m$ is the metastable phase and $\xi$ its correlation length. The critical nucleus $\phi^*(r)$ is spherical. Pair each of its three translational modes with one metastable mode of stiffness $K/\xi^2$. Show that together they contribute to $\Omega_0$ the factor

$$V\left(\frac{W^*}{2\pi kT\,\xi^2}\right)^{3/2}.$$

### Solution

A shift of the nucleus costs no work, so its Gaussian factor $\sqrt{2\pi kT/\lambda}$ must be replaced by the length of the mode coordinate. A shift $dX$ changes the field by $-\partial_x\phi^*\,dX$. The orthonormal coordinate therefore changes by $\sqrt N\,dX$, with

$$N=\int(\partial_x\phi^*)^2d^3r=\frac13\int|\nabla\phi^*|^2d^3r .$$

**The norm from the work.** Call the gradient part of the work $T_g$ and the remaining part $U$. Under the dilation $\phi^*(r/s)$ the work is $sT_g+s^3U$. It is stationary at $s=1$, so $U=-T_g/3$ and $W^*=2T_g/3$. Since $KN=2T_g/3$, it follows that $N=W^*/K$.

**The factor.** Integration over all positions gives $VN^{3/2}$. The three paired metastable modes give $[K/(2\pi kT\xi^2)]^{3/2}$. Their product is the stated factor.

The unstable mode is spherical and the translations are vectors under rotation, so an isotropic mobility does not couple them. Problem 1 therefore holds for each position separately, and the fluxes add. $\blacksquare$

## Problem 4. The statistical factor of a spherical nucleus

Let the nucleus have a thin interface of tension $\sigma$, and let $g$ be the work gained per unit volume of new phase. Then $R^*=2\sigma/g$ and $W^*=\tfrac{4\pi}{3}\sigma R^{*2}$. Show that

$$\frac{\Omega_0}{V}=\frac{2}{3\sqrt3}\left(\frac{\sigma}{kT}\right)^{3/2}\left(\frac{R^*}{\xi}\right)^4B ,$$

where $B$ is the contribution of all modes other than the radial and the translational ones.

### Solution

**Shape modes.** Write the surface as $r=R^*+\sum a_{lm}Y_{lm}$ with real orthonormal harmonics. To second order the area is $\int(r^2+\tfrac12|\nabla_\Omega r|^2)\,d\Omega$, and the volume is $\int\tfrac13r^3\,d\Omega$. With $g=2\sigma/R^*$ the second-order work is

$$\delta^2W=\sigma\sum_{lm}\left[1+\tfrac12l(l+1)-2\right]a_{lm}^2=\frac\sigma2\sum_{lm}(l-1)(l+2)\,a_{lm}^2 .$$

Thus $l=0$ is unstable, $l=1$ is translation, and $l\ge2$ is stable.

**Field normalisation.** The corresponding field change is $-\phi^{*\prime}(r)\,a_{lm}Y_{lm}$. For a thin interface $\sigma=K\int\phi^{*\prime2}dr$, so its squared norm is $(\sigma R^{*2}/K)\,a_{lm}^2$. The eigenvalues of the Hessian are

$$\lambda_l=\frac{K(l-1)(l+2)}{R^{*2}},\qquad \lambda_0=-\frac{2K}{R^{*2}} .$$

**Assembly.** Pair the radial mode, too, with a metastable mode of stiffness $K/\xi^2$. It contributes $\sqrt{(K/\xi^2)/|\lambda_0|}=R^*/(\sqrt2\,\xi)$. Multiplying by the factor of Problem 3 with $W^*=\tfrac{4\pi}3\sigma R^{*2}$ gives the result.

**Meaning of $B$.** Suppose $B=e^{-4\pi R^{*2}\sigma_1/kT}$. At fixed $g$, $W^*=16\pi\sigma^3/(3g^2)$ and $dW^*/d\sigma=4\pi R^{*2}$. To first order in $\sigma_1$, such a $B$ is a shift $\sigma\to\sigma+\sigma_1$ in the exponent. $\blacksquare$

## Problem 5. The growth rate of the unstable mode

**(a)** For $\partial_t\phi=-L\,\delta W/\delta\phi$ and the thin interface of Problem 4 show that $\kappa=2LK/R^{*2}$.

**(b)** For $\partial_t\phi=\nabla\cdot(M_c\nabla\,\delta W/\delta\phi)$ let both phases have stiffness $K/\xi^2$, hence the same diffusion coefficient $D=M_cK/\xi^2$. Let $\Delta\phi$ be the difference in $\phi$ between them. The interface is sharp and in local equilibrium. With the capillary length $d_0=\sigma\xi^2/(K\Delta\phi^2)$, show that

$$\kappa=\frac{D\,x^2}{R^{*2}},\qquad x=\frac{2d_0}{R^*}\,(1+\coth x),$$

and that $\kappa\to2Dd_0/R^{*3}$ for $d_0/R^*\to0$.

### Solution

**(a)** The mobility matrix is $L$ times the identity, so $\kappa=L|\lambda_0|=2LK/R^{*2}$.

**(b)** Measure the chemical potential $\mu$ from flat coexistence. Equilibrium of a sphere requires $\mu\,\Delta\phi=2\sigma/R$. On both sides of the interface $\phi$ is then shifted from its flat-coexistence value by

$$\frac{\mu\,\xi^2}{K}=\Delta\phi\,\frac{2d_0}{R} .$$

At $R=R^*$ the chemical potential is uniform and nothing flows. Perturb the radius to $R^*+\epsilon e^{\kappa t}$. The interface value of the field then changes by $u_Re^{\kappa t}$ with

$$u_R=-\Delta\phi\,\frac{2d_0}{R^{*2}}\,\epsilon .$$

In both phases the perturbation $u$ obeys $D\nabla^2u=\kappa u$. With $q=\sqrt{\kappa/D}$ it is proportional to $e^{-qr}/r$ outside and to $\sinh(qr)/r$ inside. Conservation at the interface, for a nucleus rich in $\phi$, reads

$$\Delta\phi\,\kappa\epsilon=D\left(\partial_ru|_{\rm out}-\partial_ru|_{\rm in}\right)=-D\,u_R\,q\,[1+\coth(qR^*)] .$$

Inserting $u_R$ and $x=qR^*$ gives the equation for $x$. Its root is unique, because $x/(1+\coth x)$ rises from zero without bound.

The equation also reads $\kappa=(2Dd_0/R^{*3})\,x(1+\coth x)$. For $d_0/R^*\to0$ the root $x$ tends to zero and $x(1+\coth x)\to1$, which gives the limit. Since $x\coth x>1$, the full $\kappa$ exceeds the limiting formula. $\blacksquare$

## Problem 6. Rate near a critical point

Let the free-energy density be $f=-\tfrac a2\phi^2+\tfrac b4\phi^4$ with $a\propto t=(T_c-T)/T_c$ and constant $b,K,M_c$. The coexisting phases are $\pm\phi_0$. Define the supersaturation of the $\phi<0$ phase by $\phi_m=-\phi_0+2\phi_0\Delta$. Set $B=1$. Show that to leading order in $\Delta$

$$\xi=\sqrt{\frac K{2a}},\quad \sigma=\frac{2K\phi_0^2}{3\xi},\quad d_0=\frac\xi6,\quad R^*=\frac{\xi}{3\Delta},\quad \frac{W^*}{kT}=\frac{4\pi}{27}\,\frac{\sigma\xi^2}{kT\,\Delta^2},$$

and that at fixed $\Delta$ the rate per volume varies as $t^{17/4}\,T^{-3/2}\,e^{-W^*/kT}$ with $W^*\propto t^{1/2}$.

### Solution

**Static quantities.** From $f'(\phi_0)=0$, $\phi_0^2=a/b$ and $f''(\pm\phi_0)=2a=K/\xi^2$. The flat interface $\phi=\phi_0\tanh(x/2\xi)$ solves $K\phi''=f'(\phi)$, and

$$\sigma=K\int_{-\infty}^{\infty}\phi'^2dx=\frac{2K\phi_0^2}{3\xi} .$$

With $\Delta\phi=2\phi_0$ the definition in Problem 5 gives $d_0=\xi/6$.

**Nucleus.** The chemical potential is $\mu=f'(\phi_m)=4a\phi_0\Delta$ to first order. The work gained per volume is $g=2\phi_0\mu=8a\phi_0^2\Delta$, so $R^*=2\sigma/g=\xi/(3\Delta)$. Then $W^*=\tfrac{4\pi}{3}\sigma R^{*2}$ has the stated form.

**Kinetics.** Here $2d_0/R^*=\Delta$, so $x=\Delta(1+\coth x)$ depends on $\Delta$ alone.

**Scaling.** $\phi_0^2\propto t$ and $\xi\propto t^{-1/2}$ give $\sigma\propto t^{3/2}$ and $\sigma\xi^2\propto t^{1/2}$. Also $D=2aM_c\propto t$, so $\kappa\propto D/\xi^2\propto t^2$. The statistical factor supplies $(\sigma/kT)^{3/2}\propto t^{9/4}T^{-3/2}$. The exponents add up to $17/4$. $\blacksquare$

## Problem 7. Phase separation in a semiconductor alloy island

A model semiconductor alloy has a miscibility gap with critical temperature 900 K and obeys Problem 6. It is isotropic and free of stress, and nuclei form in its interior. An island 1000 nm wide in both lateral directions and 100 nm thick is held at supersaturation $\Delta=$ 0.1. At $t=$ 0.01 the assumed parameters are $\xi=$ 2 nm, $\sigma=$ 0.002 J/m² and $D=$ 10⁻¹³ cm²/s. Find the nucleation rate there and, at the same $\Delta$, at $t=$ 0.005.

### Solution

**Growth rate.** The equation $x=\Delta(1+\coth x)$ has the root $x=$ 0.377. The full $\kappa$ is 1.42 times the limiting value $2Dd_0/R^{*3}$, so the full value is used.

**Evaluation.** The parameters at the second temperature follow from the scaling laws of Problem 6. The rate per volume is

$$\frac{\Gamma}{V}=\frac{\kappa}{2\pi}\,\frac{2}{3\sqrt3}\left(\frac{\sigma}{kT}\right)^{3/2}\left(\frac{R^*}{\xi}\right)^4e^{-W^*/kT}.$$

| Quantity | $t=$ 0.01 | $t=$ 0.005 |
|---|---|---|
| $R^*$ (nm) | 6.67 | 9.43 |
| $W^*/kT$ | 30.3 | 21.3 |
| $\kappa$ (1/s) | 0.0321 | 0.00801 |
| $\Omega_0/V$ (1/cm³) | 3.12 × 10²¹ | 6.50 × 10²⁰ |
| $\Gamma/V$ (1/(cm³ s)) | 1.14 × 10⁶ | 4.68 × 10⁸ |
| $\Gamma$ of the island (1/s) | 1.14 × 10⁻⁷ | 4.68 × 10⁻⁵ |
| Imaginary part of $F/kT$, magnitude | 1.12 × 10⁻⁵ | 0.0184 |

**Reading the result.** The mean waiting time $1/\Gamma$ for a nucleus in the island is 8.79 × 10⁶ s at the first temperature and 2.14 × 10⁴ s at the second. In both cases $\kappa$ is more than ten times $\Gamma$, so the unstable mode evolves faster than the metastable state is depleted.

Moving closer to the critical point at fixed $\Delta$ multiplies the model's rate by 411. The kinetic and statistical factors both fall, but the lower barrier outweighs them. $\blacksquare$